# Why uniform spin polarization scales second-order exchange by φ: a program that tests the result

The numbers for the lithium atom use the small basis 6-31G, so they illustrate the point and are not converged values.

```python
"""
Result under test: for a spin polarization zeta that is uniform in space, spin
scaling multiplies the second-order gradient term of exchange by
    phi(zeta) = ((1+zeta)^(2/3) + (1-zeta)^(2/3)) / 2,
and the PBE correlation term n*beta*phi^3*t^2 has the same factor phi at fixed
density n and gradient, because t = |grad n| / (2 phi k_s n).
Symbols: k_F = (3 pi^2 n)^(1/3), k_s = sqrt(4 k_F/pi), s = |grad n|/(2 k_F n),
mu and beta = gradient coefficients of PBE exchange and correlation.
Atomic units inside the program; printed numbers in eV and angstrom.
"""
from math import comb
import numpy as np
import sympy as sp
from scipy.constants import physical_constants, angstrom
from scipy.integrate import simpson
from scipy.interpolate import CubicSpline
from pyscf import gto, scf, ao2mo
from pyscf.dft import libxc
from pyscf.fci import direct_spin1

BOHR = physical_constants["Bohr radius"][0] / angstrom
HARTREE = physical_constants["Hartree energy in eV"][0]
BETA = 0.06672455060314922          # defining parameter of PBE correlation
MU = np.pi**2 * BETA / 3            # PBE choice for exchange


def phi(z):
    return ((1 + z)**(2 / 3) + (1 - z)**(2 / 3)) / 2


def dphi(z):
    return ((1 + z)**(-1 / 3) - (1 - z)**(-1 / 3)) / 3


def d2phi(z):
    return -((1 + z)**(-4 / 3) + (1 - z)**(-4 / 3)) / 9


def fermi(n):
    return (3 * np.pi**2 * n)**(1 / 3)


# ---- Spin scaling of exchange, from expectation values of determinants ----
mol = gto.M(atom="Li 0 0 0", basis="6-31g", spin=1, verbose=0)
mf = scf.ROHF(mol).run()
assert mf.converged
norb = mf.mo_coeff.shape[1]
eri = ao2mo.restore(1, ao2mo.kernel(mol, mf.mo_coeff), norb)


def determinant_exchange(n_up, n_down):
    """Full electron repulsion of a determinant minus its Hartree energy."""
    ci = np.zeros((comb(norb, n_up), comb(norb, n_down)))
    ci[0, 0] = 1.0
    repulsion = direct_spin1.energy(np.zeros((norb, norb)), eri, ci,
                                    norb, (n_up, n_down))
    occ = np.zeros(norb)
    occ[:n_up] += 1
    occ[:n_down] += 1
    hartree = 0.5 * np.einsum("i,j,iijj->", occ, occ, eri)
    return repulsion - hartree


ex_li = determinant_exchange(2, 1)
ex_double_up = determinant_exchange(2, 2)
ex_double_down = determinant_exchange(1, 1)
ex_scaled = (ex_double_up + ex_double_down) / 2
assert abs(ex_li - ex_scaled) < 1e-9

# ---- Small-gradient limits extracted from the libxc functionals ----


def energy_density(functional, n, z, grad_n, grad_z):
    """Energy per volume; all gradients lie along x."""
    rho = np.zeros((2, 4, 1))
    for i, sign in enumerate((1, -1)):
        rho[i, 0, 0] = n * (1 + sign * z) / 2
        rho[i, 1, 0] = ((1 + sign * z) * grad_n + sign * n * grad_z) / 2
    exc = libxc.eval_xc(functional, (rho[0], rho[1]), spin=1, deriv=1)[0]
    return n * float(np.ravel(exc)[0])


def second_order(functional, n, z, grad_n, grad_z=0.0):
    """Coefficient of e^2 when all gradients are multiplied by e."""
    base = energy_density(functional, n, z, 0.0, 0.0)

    def quotient(e):
        return (energy_density(functional, n, z, e * grad_n, e * grad_z)
                - base) / e**2
    return (4 * quotient(0.01) - quotient(0.02)) / 3


n_A, g_A = 0.25, 0.25               # chosen inputs: angstrom^-3, angstrom^-4
n0, g0 = n_A * BOHR**3, g_A * BOHR**4
kf = fermi(n0)
ks = np.sqrt(4 * kf / np.pi)
s0 = g0 / (2 * kf * n0)
t0 = g0 / (2 * ks * n0)
ex2_zero = -3 * MU * g0**2 / (16 * np.pi * kf * n0)
ec2_zero = np.pi * BETA * g0**2 / (16 * kf * n0)

table = []
for z in (0.0, 0.3, 0.6, 0.9):
    ex2 = second_order("PBE,", n0, z, g0)
    ec2 = second_order(",PBE", n0, z, g0)
    assert abs(ex2 / (ex2_zero * phi(z)) - 1) < 1e-5
    assert abs(ec2 / (ec2_zero * phi(z)) - 1) < 1e-5
    assert abs(ex2 + ec2) < 1e-5 * abs(ex2)
    # gradient proportional to phi keeps t fixed: the factor is then phi^3
    fixed_t = second_order(",PBE", n0, z, g0 * phi(z))
    assert abs(fixed_t / (ec2_zero * phi(z)**3) - 1) < 1e-5
    # local exchange has a different polarization factor
    local = (energy_density("PBE,", n0, z, 0, 0)
             / energy_density("PBE,", n0, 0, 0, 0))
    assert abs(local - ((1 + z)**(4 / 3) + (1 - z)**(4 / 3)) / 2) < 1e-9
    table.append((z, phi(z), phi(z)**3, local,
                  ex2 / n0 * HARTREE, ec2 / n0 * HARTREE))

# ---- A point where the polarization itself has a gradient ----
z1, gz_A = 0.6, 0.5                 # second value in angstrom^-1
gz = gz_A * BOHR


def bracket(n, z, gn, gzeta):
    return (phi(z) * gn**2 + 3 * dphi(z) * n * gn * gzeta
            - 4.5 * d2phi(z) * n**2 * gzeta**2)


ex2_general = second_order("PBE,", n0, z1, g0, gz)
ec2_general = second_order(",PBE", n0, z1, g0, gz)
prediction = ex2_zero * bracket(n0, z1, g0, gz) / g0**2
assert abs(ex2_general / prediction - 1) < 1e-5
assert abs(ec2_general / (ec2_zero * phi(z1)) - 1) < 1e-5
assert abs(ex2_general + ec2_general) > 0.01 * abs(ec2_general)

# ---- Integrated gradient energy of a two-electron Gaussian density ----
r = np.linspace(0, 12, 4001)
alpha = BOHR**2                     # exponent 1 angstrom^-2


def gaussian(x):
    return 2 * (alpha / np.pi)**1.5 * np.exp(-alpha * x**2)


C = 3 * MU / (16 * np.pi * (3 * np.pi**2)**(1 / 3))


def gradient_energy(n):
    dn = CubicSpline(r, n)(r, 1)
    return -C * simpson(4 * np.pi * r**2 * dn**2 * n**(-4 / 3), x=r)


n = gaussian(r)
electrons = simpson(4 * np.pi * r**2 * n, x=r)
assert abs(electrons - 2) < 1e-7
E_unpolarized = gradient_energy(n)
scale = 1.3
E_compressed = gradient_energy(scale**3 * gaussian(scale * r))
assert abs(E_compressed / E_unpolarized - scale) < 1e-5

spline = CubicSpline(r, n)
lap_integral = simpson(4 * np.pi * n**(-1 / 3)
                       * (r**2 * spline(r, 2) + 2 * r * spline(r, 1)), x=r)
assert abs(lap_integral / (-E_unpolarized / C / 3) - 1) < 1e-4


def spin_scaled(zeta):
    return (gradient_energy(n * (1 + zeta))
            + gradient_energy(n * (1 - zeta))) / 2


E_uniform = spin_scaled(0.6 * np.ones_like(r))
assert abs(E_uniform / (phi(0.6) * E_unpolarized) - 1) < 1e-8

zeta_r = 0.6 * np.exp(-alpha * r**2 / 4)
E_varying = spin_scaled(zeta_r)
dn = -2 * alpha * r * n
dz = -alpha * r * zeta_r / 2
weight = -C * 4 * np.pi * r**2 * n**(-4 / 3)
E_bracket = simpson(weight * bracket(n, zeta_r, dn, dz), x=r)
E_phi_only = simpson(weight * phi(zeta_r) * dn**2, x=r)
assert abs(E_varying / E_bracket - 1) < 1e-5
assert abs(E_varying - E_phi_only) > 1e-3 * abs(E_varying)

# ---- Small-polarization expansion ----
x = sp.symbols("x")
phi_symbolic = ((1 + x)**sp.Rational(2, 3) + (1 - x)**sp.Rational(2, 3)) / 2
quadratic = sp.diff(phi_symbolic, x, 2).subs(x, 0) / 2
assert sp.simplify(quadratic + sp.Rational(1, 9)) == 0
assert abs(phi(1.0) - 2**(-1 / 3)) < 1e-14

# ---- Printed numbers ----
print("Li determinant, ROHF/6-31G orbitals")
print(f"exchange energy, direct: {ex_li*HARTREE:.5f} eV")
print(f"exchange energy, doubled up orbitals: {ex_double_up*HARTREE:.5f} eV")
print(f"exchange energy, doubled down orbital: {ex_double_down*HARTREE:.5f} eV")
print(f"half the sum of the doubled cases: {ex_scaled*HARTREE:.5f} eV")
print("Model point")
print(f"density n: {n_A:.2f} angstrom^-3")
print(f"density gradient: {g_A:.2f} angstrom^-4")
print(f"k_F: {kf/BOHR:.5f} angstrom^-1")
print(f"k_s: {ks/BOHR:.5f} angstrom^-1")
print(f"s: {s0:.5f} (dimensionless)")
print(f"t at zeta=0: {t0:.5f} (dimensionless)")
print(f"t at zeta=0.6: {t0/phi(0.6):.5f} (dimensionless)")
print(f"beta: {BETA:.6f}; mu = pi^2 beta/3: {MU:.6f} (dimensionless)")
print(f"slowly-varying exchange mu = 10/81: {10/81:.6f} (dimensionless)")
print("Second-order energies per electron from libxc PBE, in eV")
print("zeta   phi      phi^3    local factor  exchange   correlation")
for row in table:
    print("{:.1f}   {:.5f}  {:.5f}  {:.5f}       {:.5f}   {:.5f}".format(*row))
print(f"phi at zeta=1: {phi(1.0):.5f} (dimensionless)")
print(f"quadratic coefficient of phi: {quadratic} (dimensionless)")
print(f"Same point, zeta=0.6, zeta gradient {gz_A:.2f} angstrom^-1")
print(f"exchange per electron: {ex2_general/n0*HARTREE:.5f} eV")
print(f"correlation per electron: {ec2_general/n0*HARTREE:.5f} eV")
print(f"sum per electron: {(ex2_general+ec2_general)/n0*HARTREE:.5f} eV")
print("Gaussian density, 2 electrons, exponent 1 angstrom^-2")
print(f"exchange gradient energy, zeta=0: {E_unpolarized*HARTREE:.5f} eV")
print(f"exchange gradient energy, uniform zeta=0.6: {E_uniform*HARTREE:.5f} eV")
print(f"ratio of these two: {E_uniform/E_unpolarized:.5f} (dimensionless)")
print(f"varying zeta, full spin scaling: {E_varying*HARTREE:.5f} eV")
print(f"varying zeta, phi term alone: {E_phi_only*HARTREE:.5f} eV")
print(f"part missed by phi alone: {(E_varying-E_phi_only)*HARTREE:.5f} eV")
print("all tests passed")
```

Output:

```
Li determinant, ROHF/6-31G orbitals
exchange energy, direct: -48.58869 eV
exchange energy, doubled up orbitals: -52.29496 eV
exchange energy, doubled down orbital: -44.88243 eV
half the sum of the doubled cases: -48.58869 eV
Model point
density n: 0.25 angstrom^-3
density gradient: 0.25 angstrom^-4
k_F: 1.94889 angstrom^-1
k_s: 2.16545 angstrom^-1
s: 0.25656 (dimensionless)
t at zeta=0: 0.23090 (dimensionless)
t at zeta=0.6: 0.24167 (dimensionless)
beta: 0.066725; mu = pi^2 beta/3: 0.219515 (dimensionless)
slowly-varying exchange mu = 10/81: 0.123457 (dimensionless)
Second-order energies per electron from libxc PBE, in eV
zeta   phi      phi^3    local factor  exchange   correlation
0.0   1.00000  1.00000  1.00000       -0.09680   0.09680
0.3   0.98976  0.96958  1.02017       -0.09581   0.09581
0.6   0.95543  0.87217  1.08305       -0.09249   0.09249
0.9   0.87474  0.66932  1.19984       -0.08468   0.08468
phi at zeta=1: 0.79370 (dimensionless)
quadratic coefficient of phi: -1/9 (dimensionless)
Same point, zeta=0.6, zeta gradient 0.50 angstrom^-1
exchange per electron: -0.11570 eV
correlation per electron: 0.09249 eV
sum per electron: -0.02321 eV
Gaussian density, 2 electrons, exponent 1 angstrom^-2
exchange gradient energy, zeta=0: -2.83684 eV
exchange gradient energy, uniform zeta=0.6: -2.71041 eV
ratio of these two: 0.95543 (dimensionless)
varying zeta, full spin scaling: -2.78234 eV
varying zeta, phi term alone: -2.80765 eV
part missed by phi alone: 0.02531 eV
all tests passed
```
